# Driving Term and Symmetric Collision Operator of the Linearized Boltzmann Equation: test program

```python
"""Linearized Boltzmann equation about local equilibrium.

Result under test: with f = f0 + (-df0/deps) Phi, the steady equation is
    L Phi = X,
    X = (-df0/deps) v . [ -grad(mubar) - (eps - mu)/T grad(T) ],
    (L Phi)_k = beta sum_k' P_kk' (Phi_k - Phi_k'),
    P_kk' = f0_k (1 - f0_k') W_kk',
and L is symmetric and positive semidefinite if W obeys detailed balance.
W[k, k'] is the rate from k to k'; mubar = mu + q phi with q = -e.
Units inside: eV, nm, fs, K; potentials in V.
Model: square-lattice band, eps = -2 t (cos kx a + cos ky a), spin factor 2,
coupled to a continuous bath of vibrations at temperature T.
"""
import numpy as np
from scipy import constants as const

kB = const.k / const.e
hbar = const.hbar / const.e * 1e15
hop, a, mu, T = 0.1, 0.4, -0.2, 300.0
rate0, cutoff, forward = 0.1, 0.05, 0.8
kT = kB * T
beta = 1 / kT
step = 1e-20                     # complex-step derivative, no cancellation
rng = np.random.default_rng(4)


def fermi(energy, chem, thermal):
    return 1 / (np.exp((energy - chem) / thermal) + 1)


def band(kx, ky):
    return -2 * hop * (np.cos(kx * a) + np.cos(ky * a))


def velocity(k):
    return 2 * hop * a / hbar * np.sin(k * a)


def bath_factor(gain, thermal):
    """Bath spectrum for electron energy gain, equal to 1 at zero gain."""
    x = gain / thermal
    safe = np.where(x == 0, 1.0, x)
    thermal_part = np.where(x == 0, 1.0, safe / np.expm1(safe))
    return thermal_part * np.exp(-(gain / cutoff) ** 2)


def collision(f, W):
    return (1 - f) * (W.T @ f) - f * (W @ (1 - f))


def build(N, bath_kT):
    angle = 2 * np.pi * np.arange(N) / N
    tx, ty = [g.ravel() for g in np.meshgrid(angle, angle, indexing="ij")]
    eps = band(tx / a, ty / a)
    gain = eps[None, :] - eps[:, None]
    shape = 1 + forward / 2 * (np.cos(tx[None, :] - tx[:, None])
                               + np.cos(ty[None, :] - ty[:, None]))
    W = rate0 / N**2 * shape * bath_factor(gain, bath_kT)
    return eps, velocity(tx / a), W


def formula_operator(f0, W):
    P = f0[:, None] * (1 - f0)[None, :] * W
    return beta * (np.diag(P.sum(axis=1)) - P), P


def jacobian(f0, W):
    n = len(f0)
    return collision(f0[:, None] + 1j * step * np.eye(n), W).imag / step


def solve_response(L, weight, sources):
    """Solve L Phi = source with the constant null vector projected out."""
    root = np.sqrt(weight)
    unit = root / np.linalg.norm(root)
    M = L / np.outer(root, root) + rate0 * np.outer(unit, unit)
    return np.linalg.solve(M, sources / root[:, None]) / root[:, None]


def asymmetry(A):
    return np.linalg.norm(A - A.T) / np.linalg.norm(A)


# --- driving term: derivative of f0 along a semiclassical trajectory --------
def mu_r(x, y):
    return -0.2 + 0.02 * np.sin(x / 200 + y / 310)


def phi_r(x, y):
    return 0.03 * np.cos(x / 150 - y / 230)


def T_r(x, y):
    return 300 + 20 * np.sin(x / 100 + y / 170 + 0.3)


def gradient(func, x, y):
    return np.array([func(x + 1j * step, y).imag,
                     func(x, y + 1j * step).imag]) / step


def streaming(chem, pot, temp, x, y, kx, ky):
    force = gradient(pot, x, y)          # q E = +e grad(phi) for q = -e
    xs = x + 1j * step * velocity(kx)
    ys = y + 1j * step * velocity(ky)
    kxs = kx + 1j * step * force[0] / hbar
    kys = ky + 1j * step * force[1] / hbar
    f = fermi(band(kxs, kys), chem(xs, ys), kB * temp(xs, ys))
    return f.imag / step


x0, y0 = 37.0, 81.0
kxr, kyr = rng.uniform(-np.pi / a, np.pi / a, (2, 400))
direct = streaming(mu_r, phi_r, T_r, x0, y0, kxr, kyr)
g_bar = gradient(lambda x, y: mu_r(x, y) - phi_r(x, y), x0, y0)
g_T = gradient(T_r, x0, y0)
T0, m0 = T_r(x0, y0), mu_r(x0, y0)
er = band(kxr, kyr)
fr = fermi(er, m0, kB * T0)
bracket = [g_bar[i] + (er - m0) / T0 * g_T[i] for i in range(2)]
derived = fr * (1 - fr) / (kB * T0) * (velocity(kxr) * bracket[0]
                                       + velocity(kyr) * bracket[1])
drive_error = np.max(abs(direct - derived)) / np.max(abs(direct))
assert drive_error < 1e-11
balanced = streaming(lambda x, y: -0.2 + phi_r(x, y), phi_r,
                     lambda x, y: 300.0 + 0 * x, x0, y0, kxr, kyr)
assert np.max(abs(balanced)) < 1e-11 * np.max(abs(direct))

# --- bath rates: explicit thermal sum over oscillator levels ----------------
quantum = 0.03
levels = np.arange(400)
prob = np.exp(-levels * quantum / kT)
prob /= prob.sum()
absorb, emit = np.sum(prob * levels), np.sum(prob * (levels + 1))
envelope = quantum / kT * np.exp(-(quantum / cutoff) ** 2)
assert np.isclose(bath_factor(np.array(quantum), kT), envelope * absorb)
assert np.isclose(bath_factor(np.array(-quantum), kT), envelope * emit)
assert np.isclose(emit / absorb, np.exp(quantum / kT))

# --- linearized collision operator from the nonlinear functional -----------
N = 31
eps, vx, W = build(N, kT)
f0 = fermi(eps, mu, kT)
weight = beta * f0 * (1 - f0)            # equals -df0/deps
L_formula, P = formula_operator(f0, W)
J = jacobian(f0, W)
L = -J * weight[None, :]
out_flux = f0 * (W @ (1 - f0))
assert np.max(abs(collision(f0, W))) < 1e-12 * np.max(out_flux)
operator_error = np.linalg.norm(L - L_formula) / np.linalg.norm(L)
assert operator_error < 1e-12
asym_L, asym_J = asymmetry(L), asymmetry(J)
assert asym_L < 1e-12 and asym_J > 1e-2
root = np.sqrt(weight)
M = L / np.outer(root, root)
assert asymmetry(M) < 1e-10
rates = np.linalg.eigvalsh((M + M.T) / 2)
assert abs(rates[0]) < 1e-12 and rates[1] > 1e-5
for _ in range(20):                      # nonlinear dissipation inequality
    f = rng.uniform(0.01, 0.99, N * N)
    Phi_full = kT * np.log(f / (1 - f)) + eps - mu
    assert Phi_full @ collision(f, W) < 0

# electrons and bath at different temperatures
W_hot = build(N, kB * 330.0)[2]
L_hot = -jacobian(f0, W_hot) * weight[None, :]
asym_hot = asymmetry(L_hot)
imbalance = (np.max(abs(collision(f0, W_hot)))
             / np.max(f0 * (W_hot @ (1 - f0))))
assert asym_hot > 1e-4 and imbalance > 1e-4

# --- neglected streaming of delta f is second order in the field -----------
modes = np.fft.fftfreq(N) * N
D1 = np.fft.ifft(1j * modes[:, None] * np.fft.fft(np.eye(N), axis=0),
                 axis=0).real
Dk = a * np.kron(D1, np.eye(N))
deviation, relative = [], []
fields = [5e-5, 2.5e-5]
for force in fields:
    # same discrete derivative on both sides, so only nonlinearity remains
    source = -force / hbar * (Dk @ f0)
    df = weight * solve_response(L, weight, source[:, None])[:, 0]
    f = f0 + df
    for _ in range(12):
        residual = force / hbar * (Dk @ f) - collision(f, W)
        residual += rate0 / N**2 * np.sum(f - f0)
        jac_C = (1 - f)[:, None] * W.T + f[:, None] * W
        jac_C -= np.diag(W.T @ f + W @ (1 - f))
        change = np.linalg.solve(force / hbar * Dk - jac_C
                                 + rate0 / N**2, -residual)
        f = f + change
        if np.max(abs(change)) < 1e-13:
            break
    assert np.max(abs(change)) < 1e-11
    deviation.append(np.linalg.norm(f - f0 - df))
    relative.append(deviation[-1] / np.linalg.norm(df))
field_ratio = deviation[0] / deviation[1]
assert abs(field_ratio - 4) < 0.2

# --- electron-electron collisions on a 6 x 6 grid, energies in units of t ---
n = 6
k1, k2, k3 = np.indices((n * n,) * 3).reshape(3, -1)
ix, iy = np.divmod(np.arange(n * n), n)
k4 = (((ix[k1] + ix[k2] - ix[k3]) % n) * n
      + (iy[k1] + iy[k2] - iy[k3]) % n)
e_ee = -2 * (np.cos(2 * np.pi * ix / n) + np.cos(2 * np.pi * iy / n))
keep = abs(e_ee[k1] + e_ee[k2] - e_ee[k3] - e_ee[k4]) < 1e-9
k1, k2, k3, k4 = k1[keep], k2[keep], k3[keep], k4[keep]


def interaction(p, q):
    dx, dy = ix[p] - ix[q], iy[p] - iy[q]
    return 1 / (5 - 2 * np.cos(2 * np.pi * dx / n)
                - 2 * np.cos(2 * np.pi * dy / n))


w_ee = (interaction(k1, k3) - interaction(k1, k4)) ** 2
b_ee = 1 / 0.7
f_ee = fermi(e_ee, -0.5, 0.7)
L_ee = np.zeros((n * n, n * n))
for j in range(n * n):
    g = f_ee.astype(complex)
    g[j] += 1j * step
    net = w_ee / 2 * (g[k3] * g[k4] * (1 - g[k1]) * (1 - g[k2])
                      - g[k1] * g[k2] * (1 - g[k3]) * (1 - g[k4]))
    slope = np.bincount(k1, weights=net.imag / step, minlength=n * n)
    L_ee[:, j] = -slope * b_ee * f_ee[j] * (1 - f_ee[j])
eig_ee = np.linalg.eigvalsh((L_ee + L_ee.T) / 2)
assert asymmetry(L_ee) < 1e-12 and eig_ee[0] > -1e-12 * eig_ee[-1]
test_vec = rng.normal(size=n * n)
P_ee = w_ee * f_ee[k1] * f_ee[k2] * (1 - f_ee[k3]) * (1 - f_ee[k4])
jump = test_vec[k1] + test_vec[k2] - test_vec[k3] - test_vec[k4]
assert np.isclose(test_vec @ L_ee @ test_vec, b_ee / 8 * P_ee @ jump**2)
for conserved in (np.ones(n * n), e_ee):
    assert np.max(abs(L_ee @ conserved)) < 1e-11 * eig_ee[-1]
momentum = (ix + 2) % n - 2
umklapp = (momentum @ L_ee @ momentum) / (momentum @ momentum) / eig_ee[-1]
assert umklapp > 1e-6

# --- skew elastic scattering on one energy shell ---------------------------
ring = 2 * np.pi * np.arange(24) / 24
turn = ring[None, :] - ring[:, None]
W_skew = 1 + 0.5 * np.cos(turn) + 0.4 * np.sin(turn)
L_skew = np.diag(W_skew.sum(axis=1)) - W_skew.T
asym_skew = asymmetry(L_skew)
eig_skew = np.linalg.eigvalsh((L_skew + L_skew.T) / 2)
vec = rng.normal(size=24)
pair_sum = 0.5 * np.sum(W_skew * (vec[:, None] - vec[None, :]) ** 2)
assert W_skew.min() > 0 and asym_skew > 1e-2 and eig_skew[0] > -1e-11
assert np.isclose(vec @ L_skew @ vec, pair_sum)

# --- transport in the worked example ---------------------------------------
to_siemens = const.e / 1e-15


def transport(size, operator=None):
    e, v, rates_W = build(size, kT)
    f = fermi(e, mu, kT)
    wt = beta * f * (1 - f)
    op = formula_operator(f, rates_W)[0] if operator is None else operator
    src = np.column_stack([wt * v, wt * v * (e - mu)])
    response = solve_response(op, wt, src)
    return 2 / (size * a) ** 2 * src.T @ response, src, response


K, src, response = transport(N, L)
K_fine = transport(41)[0]
assert abs(K[0, 1] - K[1, 0]) < 1e-9 * abs(K[0, 1])
assert np.linalg.eigvalsh((K + K.T) / 2)[0] > 0
sigma, sigma_fine = K[0, 0] * to_siemens, K_fine[0, 0] * to_siemens
seebeck = -K[0, 1] / K[0, 0] / T * 1e6
seebeck_fine = -K_fine[0, 1] / K_fine[0, 0] / T * 1e6
assert abs(sigma / sigma_fine - 1) < 1e-3
assert abs(seebeck / seebeck_fine - 1) < 1e-3
assert abs(src[:, 0].sum()) < 1e-10 * abs(src[:, 0]).sum()

area = 2 / (N * a) ** 2
loss = beta * P.sum(axis=1)
sigma_out = area * np.sum(src[:, 0] ** 2 / loss) * to_siemens
sigma_trial = area * (src[:, 0] @ vx) ** 2 / (vx @ L @ vx) * to_siemens
assert sigma_out < sigma and sigma_trial <= sigma * (1 + 1e-12)

grad_bar, grad_T = -1e-7, 1e-3
Phi = response @ np.array([-grad_bar, -grad_T / T])
df = weight * Phi
j_N = area * np.sum(vx * df)
j_Q = area * np.sum(vx * (eps - mu) * df)
power = j_N * (-grad_bar) + j_Q * (-grad_T / T)
pairs = area * beta / 2 * np.sum(P * (Phi[:, None] - Phi[None, :]) ** 2)
assert np.isclose(power, pairs, rtol=1e-8) and power > 0
to_watt = const.e / (1e-18 * 1e-15)

ka = (1.2, 0.5)
e_s = band(ka[0] / a, ka[1] / a)
v_s = velocity(ka[0] / a)
f_s = fermi(e_s, mu, kT)
w_s = beta * f_s * (1 - f_s)
X_mu = -w_s * v_s * grad_bar
X_T = -w_s * v_s * (e_s - mu) / T * grad_T
mean_out = np.sum(out_flux) / np.sum(f0 * (1 - f0))

print(f"hopping t = {hop} eV, lattice constant a = {a} nm")
print(f"mu = {mu} eV, T = {T} K, kT = {kT:.6f} eV")
print(f"bath: rate scale {rate0} 1/fs, cutoff {cutoff} eV")
print(f"forward-scattering parameter = {forward}")
print(f"grid = {N} x {N}, check grid = 41 x 41")
print(f"electron density = {area * f0.sum():.4f} 1/nm^2")
print(f"grad mubar = {grad_bar:.1e} eV/nm, grad T = {grad_T:.1e} K/nm")
print(f"sample state: kx a = {ka[0]}, ky a = {ka[1]}")
print(f"sample eps = {e_s:.5f} eV, eps - mu = {e_s - mu:.5f} eV")
print(f"sample v_x = {v_s:.5f} nm/fs, f0 = {f_s:.5f}")
print(f"sample -df0/deps = {w_s:.5f} 1/eV")
print(f"sample X from grad mubar = {X_mu:.4e} 1/fs")
print(f"sample X from grad T = {X_T:.4e} 1/fs")
print(f"sample X total = {X_mu + X_T:.4e} 1/fs")
print(f"driving term, relative error = {drive_error:.1e}")
print(f"operator formula, relative error = {operator_error:.1e}")
print(f"asymmetry of L (acts on Phi) = {asym_L:.1e}")
print(f"asymmetry of Jacobian (acts on df) = {asym_J:.4f}")
print(f"smallest relaxation rate = {rates[0]:.1e} 1/fs")
print(f"next relaxation rate = {rates[1]:.6f} 1/fs")
print(f"largest relaxation rate = {rates[-1]:.6f} 1/fs")
print(f"thermally weighted exchange rate = {mean_out:.6f} 1/fs")
print(f"hbar times that rate = {hbar * mean_out:.6f} eV")
print(f"bath at 330 K: asymmetry of L = {asym_hot:.5f}")
print(f"bath at 330 K: relative |C[f0]| = {imbalance:.5f}")
for force, rel in zip(fields, relative):
    print(f"force {force:.1e} eV/nm: nonlinear part/df = {rel:.5f}")
print(f"nonlinear part, ratio on halving force = {field_ratio:.4f}")
print(f"e-e: asymmetry of L = {asymmetry(L_ee):.1e}")
print(f"e-e: lowest/highest eigenvalue = {eig_ee[0] / eig_ee[-1]:.1e}")
print(f"e-e: momentum decay form/highest = {umklapp:.5f}")
print(f"skew: asymmetry of L = {asym_skew:.4f}")
print(f"skew: lowest eigenvalue of sym. part = {eig_skew[0]:.1e}")
print(f"K00 = {K[0, 0]:.6f} 1/(eV fs)")
print(f"K01 = {K[0, 1]:.6e} 1/fs")
print(f"K10 = {K[1, 0]:.6e} 1/fs")
print(f"K11 = {K[1, 1]:.6e} eV/fs")
print(f"sheet conductivity = {sigma * 1e3:.5f} mS")
print(f"sheet conductivity, check grid = {sigma_fine * 1e3:.5f} mS")
print(f"without scattering-in = {sigma_out * 1e3:.5f} mS")
print(f"displaced-distribution bound = {sigma_trial * 1e3:.5f} mS")
print(f"Seebeck coefficient = {seebeck:.3f} microV/K")
print(f"Seebeck, check grid = {seebeck_fine:.3f} microV/K")
print(f"particle current = {j_N:.4e} 1/(nm fs)")
print(f"heat current = {j_Q:.4e} eV/(nm fs)")
print(f"dissipation, currents x forces = {power * to_watt:.5f} W/m^2")
print(f"dissipation, collision sum = {pairs * to_watt:.5f} W/m^2")
print("done: every assertion held")
```

Running it gives:

```
hopping t = 0.1 eV, lattice constant a = 0.4 nm
mu = -0.2 eV, T = 300.0 K, kT = 0.025852 eV
bath: rate scale 0.1 1/fs, cutoff 0.05 eV
forward-scattering parameter = 0.8
grid = 31 x 31, check grid = 41 x 41
electron density = 2.3429 1/nm^2
grad mubar = -1.0e-07 eV/nm, grad T = 1.0e-03 K/nm
sample state: kx a = 1.2, ky a = 0.5
sample eps = -0.24799 eV, eps - mu = -0.04799 eV
sample v_x = 0.11328 nm/fs, f0 = 0.86486
sample -df0/deps = 4.52100 1/eV
sample X from grad mubar = 5.1214e-08 1/fs
sample X from grad T = 8.1923e-08 1/fs
sample X total = 1.3314e-07 1/fs
driving term, relative error = 6.2e-16
operator formula, relative error = 5.7e-16
asymmetry of L (acts on Phi) = 7.6e-17
asymmetry of Jacobian (acts on df) = 0.0660
smallest relaxation rate = -3.8e-17 1/fs
next relaxation rate = 0.002201 1/fs
largest relaxation rate = 0.023188 1/fs
thermally weighted exchange rate = 0.010425 1/fs
hbar times that rate = 0.006862 eV
bath at 330 K: asymmetry of L = 0.00339
bath at 330 K: relative |C[f0]| = 0.02313
force 5.0e-05 eV/nm: nonlinear part/df = 0.03321
force 2.5e-05 eV/nm: nonlinear part/df = 0.01661
nonlinear part, ratio on halving force = 3.9985
e-e: asymmetry of L = 3.3e-16
e-e: lowest/highest eigenvalue = -2.1e-16
e-e: momentum decay form/highest = 0.17848
skew: asymmetry of L = 0.1200
skew: lowest eigenvalue of sym. part = 4.0e-15
K00 = 15.270291 1/(eV fs)
K01 = 1.227555e-01 1/fs
K10 = 1.227555e-01 1/fs
K11 = 2.555811e-02 eV/fs
sheet conductivity = 2.44657 mS
sheet conductivity, check grid = 2.44676 mS
without scattering-in = 1.94209 mS
displaced-distribution bound = 2.41590 mS
Seebeck coefficient = -26.796 microV/K
Seebeck, check grid = -26.784 microV/K
particle current = 1.1178e-06 1/(nm fs)
heat current = -7.2918e-08 eV/(nm fs)
dissipation, currents x forces = 56.85242 W/m^2
dissipation, collision sum = 56.85242 W/m^2
done: every assertion held
```
